# How Large Is the Quasi-Steady Error in Dry-Oxide Growth?: a numerical check

```python
"""Quasi-steady error of the Deal-Grove law for dry oxide growth.

Result under test: the Deal-Grove time (X^2 + A X)/B is too short by a
fraction between 0 and eps = C*/N, and by eps/3 in the parabolic limit.
X: oxide thickness; D: oxidant diffusivity; C*: dissolved oxidant at the
gas surface; N: oxidant consumed per oxide volume; k: interface reaction
constant; A = 2D/k, for gas transfer fast enough to hold the surface
at C*; B = 2 D C*/N.
The simulations use D = 1 and concentrations in units of C*.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

mp.mp.dps = 40

# Chebyshev nodes y = x/X on [0, 1] and their differentiation matrix
n = 12
y = (1 - np.cos(np.pi * np.arange(n + 1) / n)) / 2
weights = (-1.0) ** np.arange(n + 1)
weights[[0, -1]] *= 0.5
gaps = y[:, None] - y[None, :] + np.eye(n + 1)
diff = weights[None, :] / weights[:, None] / gaps
np.fill_diagonal(diff, 0.0)
diff -= np.diag(diff.sum(axis=1))


def integral(values):
    """Integral over y from 0 to 1 of the interpolating polynomial."""
    fit = np.polynomial.Chebyshev.fit(y, values, n, domain=[0, 1])
    primitive = fit.integ()
    return primitive(1.0) - primitive(0.0)


def grow(eps, k, x_end, x_start=1e-3):
    """Full moving-boundary solution; ln X is the independent variable.

    Returns time, oxidant taken in through the surface, and the profile.
    An infinite k holds the interface concentration at zero.
    """
    def complete(inner, x):
        known = np.concatenate(([1.0], inner))
        supply = -(diff[-1, :-1] @ known) / x
        if np.isinf(k):
            return np.append(known, 0.0), eps * supply
        # interface balance: -c_x = k c_i + c_i X', with X' = eps k c_i
        p = k + diff[-1, -1] / x
        c_i = 2 * supply / (p + np.sqrt(p * p + 4 * k * eps * supply))
        return np.append(known, c_i), eps * k * c_i

    def rhs(log_x, state):
        x = np.exp(log_x)
        c, speed = complete(state[:-2], x)
        slope = diff @ c
        change = (diff @ slope) / (x * speed) + y * slope
        return np.concatenate((change[1:-1],
                               [x / speed, -slope[0] / speed]))

    a = 0.0 if np.isinf(k) else 2 / k
    c_i = 0.0 if np.isinf(k) else 1 / (1 + k * x_start)
    c = 1 - (1 - c_i) * y
    t_start = (x_start**2 + a * x_start) / (2 * eps)
    intake = x_start / eps + x_start * (1 + c_i) / 2
    state = np.concatenate((c[1:-1], [t_start, intake]))
    run = solve_ivp(rhs, (np.log(x_start), np.log(x_end)), state,
                    method="Radau", rtol=1e-9, atol=1e-11)
    assert run.success, run.message
    final = run.y[:, -1]
    return final[-2], final[-1], complete(final[:-2], x_end)[0]


def similarity_u(eps):
    """u = 2 lambda^2 for X = 2 lambda sqrt(D t), infinite k."""
    eps = mp.mpf(eps)

    def balance(lam):
        return (mp.sqrt(mp.pi) * lam * mp.exp(lam**2)
                * mp.erf(lam) / eps - 1)
    lam = mp.findroot(balance, mp.sqrt(eps / 2))
    return 2 * lam**2


def leading_fraction(eps, r):
    """Leading relative time error at r = X/A."""
    return eps / 3 * (1 - 1 / ((1 + r) * (1 + 2 * r)))


# Slowest diffusion mode between fixed end concentrations
rates = np.linalg.eigvals(-(diff @ diff)[1:-1, 1:-1]).real
slowest_rate = rates.min()
assert abs(slowest_rate / np.pi**2 - 1) < 1e-6

# Parabolic limit: simulation against similarity solution and eps/3
parabolic_rows = []
for eps_test in (0.3, 0.01):
    t, intake, c = grow(eps_test, np.inf, 1.0)
    u = float(similarity_u(eps_test))
    # tolerance covers the start from a thin film instead of zero
    assert abs(2 * u * t - 1) < 2e-6
    fraction = 2 * eps_test * t - 1
    # the next term of the expansion is smaller by a factor of order eps
    assert abs(fraction / (eps_test / 3) - 1) < eps_test
    assert abs(intake / (1 / eps_test + integral(c)) - 1) < 1e-6
    parabolic_rows.append((eps_test, fraction / eps_test))

# Finite reaction rate: k = 2 makes A = 1, so X equals r = X/A
finite_rows = []
for eps_test in (0.3, 0.01):
    for r in (0.2, 1.0, 5.0):
        t, intake, c = grow(eps_test, 2.0, r)
        assert c.min() >= 0 and c.max() <= 1 + 1e-9
        stored = r * integral(c)
        assert abs(intake / (r / eps_test + stored) - 1) < 1e-6
        moment = r**2 * integral(y * c)
        left = r**2 + r + 2 * eps_test * moment
        # tolerance covers the start from a thin film instead of zero
        assert abs(left / (2 * eps_test * t) - 1) < 5e-6
        fraction = 2 * eps_test * t / (r**2 + r) - 1
        assert 0 < fraction < eps_test
        if eps_test == 0.01:
            expected = leading_fraction(eps_test, r)
            # neglected terms are of relative order eps
            assert abs(fraction / expected - 1) < 0.02
            finite_rows.append((r, fraction / eps_test,
                                expected / eps_test))

# Worked example: carbon face of SiC in dry O2; rough typical inputs
temperature = 1473.0          # K
pressure = 760.0              # Torr
thickness = 500.0             # nm
diffusivity = 2.0e6           # nm^2/s
dissolved = 5.0e16            # O2 per cm^3
linear_rate = 0.10            # nm/s, equal to B/A
oxide_density = 2.2           # g/cm^3
molar_mass = 60.08            # g/mol, SiO2
o2_per_oxide = 1.5            # SiC + 3/2 O2 -> SiO2 + CO

oxide_number = oxide_density / molar_mass * const.N_A
consumed = o2_per_oxide * oxide_number
eps = dissolved / consumed
B = 2 * diffusivity * eps
A = B / linear_rate
k_interface = 2 * diffusivity / A
diffusion_time = thickness**2 / diffusivity
relaxation_time = diffusion_time / slowest_rate
parabolic_time = thickness**2 / B
growth_scale = 2 * parabolic_time
full_time = (thickness**2 + A * thickness) / B
u_example = similarity_u(eps)
time_error = float(mp.mpf(eps) / u_example - 1)
thickness_error = float(mp.sqrt(mp.mpf(eps) / u_example) - 1)
assert abs(time_error / (eps / 3) - 1) < 1e-5
assert abs(thickness_error / (eps / 6) - 1) < 1e-5
delay = time_error * parabolic_time
assert abs(delay / (diffusion_time / 6) - 1) < 1e-5
full_error = leading_fraction(eps, thickness / A)

# Larger effects outside the quasi-steady question; rough inputs
activation = 1.2              # eV, parabolic rate constant
fast_layer = 20.0             # nm, taken to grow in no time
face_factor = 10.0            # carbon-face over silicon-face linear rate
reaction_gibbs = -8.0e5       # J/mol of SiC
steam_dissolved = 3.0e19      # H2O per cm^3
k_ev = const.k / const.e
kelvin_effect = np.exp(activation / k_ev
                       * (1 / temperature - 1 / (temperature + 1))) - 1
torr_effect = 1 / pressure
fast_effect = (fast_layer**2 + A * fast_layer) / (B * full_time)
face_ratio = ((thickness**2 + face_factor * A * thickness)
              / (B * full_time))
co_burn_effect = 2.0 / o2_per_oxide - 1
reverse_floor = np.exp(reaction_gibbs
                       / (o2_per_oxide * const.R * temperature))
steam_eps = steam_dissolved / (3 * oxide_number)
assert min(kelvin_effect, torr_effect, fast_effect) > 100 * eps

print("SIMULATION CHECKS (dimensionless)")
print(f"slowest diffusion rate x X^2/D: {slowest_rate:.4f}")
for e, f in parabolic_rows:
    print(f"parabolic, eps={e:g}: time error/eps = {f:.4f}")
for r, f, g in finite_rows:
    print(f"eps=0.01, X/A={r:g}: error/eps = {f:.4f}, formula {g:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"temperature: {temperature:.0f} K")
print(f"O2 pressure: {pressure:.0f} Torr")
print(f"oxide thickness X: {thickness:.0f} nm")
print(f"O2 diffusivity D: {diffusivity:.1e} nm^2/s")
print(f"dissolved O2 C*: {dissolved:.1e} cm^-3")
print(f"linear rate B/A: {linear_rate:.2f} nm/s")
print(f"oxide density: {oxide_density:.1f} g/cm^3")
print(f"SiO2 molar mass: {molar_mass:.2f} g/mol")
print(f"O2 consumed per SiO2: {o2_per_oxide:.1f}")
print("EXAMPLE RESULTS")
print(f"SiO2 number density: {oxide_number:.3e} cm^-3")
print(f"O2 consumed per oxide volume N: {consumed:.3e} cm^-3")
print(f"eps = C*/N: {eps:.3e}")
print(f"parabolic constant B: {B:.3f} nm^2/s")
print(f"length A: {A:.1f} nm")
print(f"reaction constant k: {k_interface:.2e} nm/s")
print(f"diffusion time X^2/D: {diffusion_time:.4f} s")
print(f"slowest relaxation time, fixed ends: {relaxation_time:.4f} s")
print(f"parabolic elapsed time X^2/B: {parabolic_time:.4e} s"
      f" = {parabolic_time / 3600:.2f} h")
print(f"parabolic growth time scale X/X': {growth_scale:.4e} s")
print(f"diffusion/parabolic growth time scale: {diffusion_time/growth_scale:.3e}")
print(f"parabolic relative time error: {time_error:.3e}")
print(f"parabolic delay: {delay:.4f} s")
print(f"parabolic relative thickness error: {thickness_error:.3e}")
print(f"parabolic thickness error: {thickness_error * thickness:.2e} nm")
print(f"linear-parabolic time: {full_time:.4e} s")
print(f"linear-parabolic relative time error: {full_error:.3e}")
print("LARGER EFFECTS AND LIMITS (rough)")
print(f"linear term over parabolic time, A/X: {100*A/thickness:.1f} %")
print(f"1 K change in B (E={activation:.1f} eV): "
      f"{100 * kelvin_effect:.2f} %")
print(f"1 Torr change in B: {100 * torr_effect:.2f} %")
print(f"fast first {fast_layer:.0f} nm, time saved: "
      f"{100 * fast_effect:.2f} %")
print(f"Si face, B/A {face_factor:.0f} times lower: "
      f"time x {face_ratio:.2f}")
print(f"all CO burnt at interface: time +{100*co_burn_effect:.0f} %")
print(f"reaction Gibbs energy: {reaction_gibbs / 1000:.0f} kJ/mol")
print(f"equilibrium O2 at 1 atm CO: {reverse_floor:.1e} atm")
print(f"steam: dissolved H2O {steam_dissolved:.1e} cm^-3")
print(f"steam: eps with 3 H2O per SiO2: {steam_eps:.2e}")
print("every check passed")
```

Output:

```
SIMULATION CHECKS (dimensionless)
slowest diffusion rate x X^2/D: 9.8696
parabolic, eps=0.3: time error/eps = 0.3213
parabolic, eps=0.01: time error/eps = 0.3329
eps=0.01, X/A=0.2: error/eps = 0.1347, formula 0.1349
eps=0.01, X/A=1: error/eps = 0.2774, formula 0.2778
eps=0.01, X/A=5: error/eps = 0.3278, formula 0.3283
EXAMPLE INPUTS (rough)
temperature: 1473 K
O2 pressure: 760 Torr
oxide thickness X: 500 nm
O2 diffusivity D: 2.0e+06 nm^2/s
dissolved O2 C*: 5.0e+16 cm^-3
linear rate B/A: 0.10 nm/s
oxide density: 2.2 g/cm^3
SiO2 molar mass: 60.08 g/mol
O2 consumed per SiO2: 1.5
EXAMPLE RESULTS
SiO2 number density: 2.205e+22 cm^-3
O2 consumed per oxide volume N: 3.308e+22 cm^-3
eps = C*/N: 1.512e-06
parabolic constant B: 6.046 nm^2/s
length A: 60.5 nm
reaction constant k: 6.62e+04 nm/s
diffusion time X^2/D: 0.1250 s
slowest relaxation time, fixed ends: 0.0127 s
parabolic elapsed time X^2/B: 4.1347e+04 s = 11.49 h
parabolic growth time scale X/X': 8.2694e+04 s
diffusion/parabolic growth time scale: 1.512e-06
parabolic relative time error: 5.039e-07
parabolic delay: 0.0208 s
parabolic relative thickness error: 2.519e-07
parabolic thickness error: 1.26e-04 nm
linear-parabolic time: 4.6347e+04 s
linear-parabolic relative time error: 5.008e-07
LARGER EFFECTS AND LIMITS (rough)
linear term over parabolic time, A/X: 12.1 %
1 K change in B (E=1.2 eV): 0.64 %
1 Torr change in B: 0.13 %
fast first 20 nm, time saved: 0.57 %
Si face, B/A 10 times lower: time x 1.97
all CO burnt at interface: time +33 %
reaction Gibbs energy: -800 kJ/mol
equilibrium O2 at 1 atm CO: 1.2e-19 atm
steam: dissolved H2O 3.0e+19 cm^-3
steam: eps with 3 H2O per SiO2: 4.53e-04
every check passed
```
